> **How do the two relaxation times of A + B ⇌ C ⇌ D follow from the four rate constants?**
>
> My model semiconductor contains a mobile interstitial donor A and a fixed substitutional acceptor B. They meet and form a loose pair C, which can convert into a tight pair D:
>
> $$\mathrm{A}+\mathrm{B}\;\underset{k_{-1}}{\overset{k_1}{\rightleftharpoons}}\;\mathrm{C}\;\underset{k_{-2}}{\overset{k_2}{\rightleftharpoons}}\;\mathrm{D}$$
>
> After a small, sudden temperature step the concentrations move to their new equilibrium, and the solution of my rate equations contains two exponentials. How do their time constants depend on the rate constants and on the doping? And why does the slower rate level off when I raise the acceptor concentration?

**Answer**

The problems below build the answer one piece at a time, each with its solution directly behind it.

The premises are these. The crystal is uniform and closed, both steps follow mass action, and the charge states stay fixed. All four rate constants are positive and take their values at the final temperature. The subscript e marks the new equilibrium, and

$$s=[\mathrm A]_e+[\mathrm B]_e,\qquad K_1=\frac{k_1}{k_{-1}},\qquad K_2=\frac{k_2}{k_{-2}}.$$

Here $K_1$ has the dimension of a volume, so $K_1s$ is a pure number. The relaxation rates are $\lambda_1=1/\tau_1$ and $\lambda_2=1/\tau_2$, with $\lambda_1>\lambda_2$.

---

### Problem 1: one step alone

Switch off the second step. How does a displacement of A + B ⇌ C decay, and how small must it be for a single exponential?

**Solution.** A and B disappear together, so they share one deviation $a$:

$$[\mathrm A]=[\mathrm A]_e+a,\quad [\mathrm B]=[\mathrm B]_e+a,\quad [\mathrm C]=[\mathrm C]_e-a.$$

Insert this into the rate law:

$$\frac{da}{dt}=-k_1([\mathrm A]_e+a)([\mathrm B]_e+a)+k_{-1}([\mathrm C]_e-a).$$

The terms without $a$ cancel, because $k_1[\mathrm A]_e[\mathrm B]_e=k_{-1}[\mathrm C]_e$. What remains is

$$\frac{da}{dt}=-\lambda a-k_1a^2,\qquad \lambda=k_1s+k_{-1}.$$

The sum $s$ appears because the shared deviation $a$ enters both factors of the product $[\mathrm A][\mathrm B]$, whose linear part is $([\mathrm A]_e+[\mathrm B]_e)\,a$. The substitution $u=1/a$ makes the equation linear, $du/dt=\lambda u+k_1$, and gives, for the initial deviation $a_0$,

$$a(t)=\frac{a_0\,e^{-\lambda t}}{1+\dfrac{k_1a_0}{\lambda}\left(1-e^{-\lambda t}\right)}.$$

The denominator stays close to 1 if $k_1|a_0|\ll\lambda$, which is the same as $|a_0|\ll s+1/K_1$. Under that condition the decay is a single exponential with

$$\boxed{\frac1\tau=k_1s+k_{-1}}$$

---

### Problem 2: both steps together

Switch the second step on again. Find the sum and the product of the two relaxation rates.

**Solution.** Let $a$, $c$ and $d$ be the deviations of A, C and D. Every donor is free, loosely paired or tightly paired, so

$$a+c+d=0.$$

The quadratic term of Problem 1 changes $k_1sa$ into $k_1(s+a)a$. For $|a|\ll s$ it is dropped, which leaves

$$\frac{da}{dt}=-k_1s\,a+k_{-1}c,\qquad \frac{dd}{dt}=k_2c-k_{-2}d.$$

Eliminate $c=-a-d$:

$$\frac{d}{dt}\begin{pmatrix}a\\ d\end{pmatrix}=-\begin{pmatrix}P&k_{-1}\\ k_2&Q\end{pmatrix}\begin{pmatrix}a\\ d\end{pmatrix},\qquad P=k_1s+k_{-1},\quad Q=k_2+k_{-2}.$$

$P$ is the relaxation rate of step 1 alone, and $Q$ is that of step 2 alone. A solution proportional to $e^{-\lambda t}$ requires $\lambda$ to be an eigenvalue of this matrix. The sum of the eigenvalues is the trace, and their product is the determinant

$$\Delta=PQ-k_{-1}k_2=k_1s(k_2+k_{-2})+k_{-1}k_{-2}.$$

Therefore

$$\boxed{\frac1{\tau_1}+\frac1{\tau_2}=k_1s+k_{-1}+k_2+k_{-2}}$$

$$\boxed{\frac1{\tau_1\tau_2}=k_1s(k_2+k_{-2})+k_{-1}k_{-2}}$$

The separate rates are

$$\lambda_1=\tfrac12\left[P+Q+\sqrt{(P+Q)^2-4\Delta}\,\right],\qquad \lambda_2=\frac{\Delta}{\lambda_1}.$$

Both sum and product are straight lines in $s$, although the individual rates contain a square root.

---

### Problem 3: where the two rates lie

Show that $\lambda_1$ and $\lambda_2$ are real, positive and different, and locate them relative to $P$ and $Q$.

**Solution.** The rates are the zeros of

$$f(\lambda)=\lambda^2-(P+Q)\lambda+\Delta.$$

Evaluate this parabola at the two uncoupled rates:

$$f(P)=f(Q)=\Delta-PQ=-k_{-1}k_2<0.$$

The parabola opens upward, so it is negative only between two real zeros. Both $P$ and $Q$ therefore lie strictly between $\lambda_2$ and $\lambda_1$:

$$\lambda_2<\min(P,Q)\le\max(P,Q)<\lambda_1.$$

The product $\Delta$ is positive and $\lambda_1$ is positive, so $\lambda_2$ is positive too. Coupling thus pushes the two rates apart, and it pushes them by equal amounts, because their sum is still $P+Q$:

$$\lambda_1-P=Q-\lambda_2.$$

This identity provides the error bound in the next problem.

---

### Problem 4: fast pre-equilibrium

Let step 1 be fast, which means $P\gg Q$. Derive the slow rate by keeping step 1 in balance. Then bound the error of that shortcut, and find the limit of large $s$.

**Solution.** Balance of step 1 for the deviations means $k_1s\,a=k_{-1}c$, or $c=K_1s\,a$. Together with $a+c=-d$ this gives

$$c=-\frac{K_1s}{1+K_1s}\,d.$$

Put this into the equation for D:

$$\frac{dd}{dt}=k_2c-k_{-2}d=-\tilde\lambda\,d,$$

$$\boxed{\tilde\lambda=k_{-2}+k_2\frac{K_1s}{1+K_1s}}$$

This is the pre-equilibrium value of $1/\tau_2$. The fraction has a direct meaning: of the deviation that is not in D, the part $K_1s/(1+K_1s)$ sits in C, and C is the species that converts to D.

**The error.** Dividing $\Delta$ by $P$ and then cancelling $k_{-1}$ gives

$$\frac{\Delta}{P}=\frac{K_1s(k_2+k_{-2})+k_{-2}}{1+K_1s}=\tilde\lambda.$$

Since $\lambda_2=\Delta/\lambda_1$, the ratio of the two values is

$$\frac{\tilde\lambda}{\lambda_2}=\frac{\lambda_1}{P}=1+\frac{Q-\lambda_2}{P}.$$

Problem 3 gives $0<\lambda_2<Q$, and so

$$\frac{\tilde\lambda}{1+Q/P}<\lambda_2<\tilde\lambda.$$

The shortcut overestimates the slow rate, by a relative amount below $Q/P$. The fast rate satisfies $P<\lambda_1<P+Q$, so in the same limit $1/\tau_1$ tends to $k_1s+k_{-1}$, the result of Problem 1.

**Large $s$.** The fraction tends to 1, and

$$\tilde\lambda\to k_2+k_{-2}.$$

This is the levelling off. Once almost all of the deviation outside D sits in C, more acceptors cannot raise that share further, and the conversion C ⇌ D sets the pace. Half of the rise from $k_{-2}$ to $k_2+k_{-2}$ is reached at $K_1s=1$.

The plateau does not even need a fast step 1 at the start. With fixed rate constants, $P$ grows with $s$ while $Q$ stays the same, so $Q/P\to0$ and the bound forces $\lambda_2\to k_2+k_{-2}$.

---

### Problem 5: what moves in each phase

Which species change during the fast exponential, and which during the slow one?

**Solution.** Use the eigenvectors of the matrix in Problem 2.

*Fast phase.* The second row reads $k_2a+Qd=\lambda_1d$. With $\lambda_1-Q=P-\lambda_2$ from Problem 3,

$$\frac da=\frac{k_2}{P-\lambda_2}.$$

For $P>Q$ this ratio lies between 0 and $k_2/(P-Q)$. It vanishes in the limit $Q/P\to0$: free donors and loose pairs exchange while D stands still.

*Slow phase.* The first row reads $Pa+k_{-1}d=\lambda_2a$, so $d/a=-(P-\lambda_2)/k_{-1}$. With $c=-a-d$,

$$\frac ca=\frac{P-\lambda_2}{k_{-1}}-1=K_1s-\frac{\lambda_2}{k_{-1}}.$$

The first term is the balance assumed in Problem 4. The second is the lag of step 1 behind the moving D. In terms of the sum $a+c$,

$$\frac{a+c}{a}=(1+K_1s)\left(1-\frac{\lambda_2}{P}\right),$$

and $\lambda_2/P<Q/P$, so the lag disappears in the same limit as the error of the slow rate.

---

### Problem 6: from doping to $s$

The formulas contain free concentrations, whereas a doping level counts free and paired atoms together. Let $n_A$ and $n_B$ be the total donor and acceptor concentrations. Find $s$ from them, and find $n_B$ if $s$ and $n_A$ are known.

**Solution.** At equilibrium $[\mathrm C]_e=K_1[\mathrm A]_e[\mathrm B]_e$ and $[\mathrm D]_e=K_2[\mathrm C]_e$. The concentration of all pairs is therefore

$$p=K[\mathrm A]_e[\mathrm B]_e,\qquad K=K_1(1+K_2).$$

Each pair removes one donor and one acceptor, so $s=n_A+n_B-2p$, while the difference $[\mathrm A]_e-[\mathrm B]_e=n_A-n_B$ is unchanged. Now use $(x+y)^2=(x-y)^2+4xy$:

$$s^2=(n_A-n_B)^2+\frac{4p}{K}=(n_A-n_B)^2+\frac{2(n_A+n_B-s)}{K}.$$

This quadratic in $s$ has one positive root,

$$s=-\frac1K+\sqrt{\frac1{K^2}+\frac{2(n_A+n_B)}{K}+(n_A-n_B)^2}.$$

For the reverse question, complete the square in $n_B$:

$$\left(n_B-n_A+\frac1K\right)^2=\left(s+\frac1K\right)^2-\frac{4n_A}{K}.$$

If $n_A<1/K$, the negative square root would make $n_B$ negative. The positive one gives

$$n_B=n_A-\frac1K+\sqrt{\left(s+\frac1K\right)^2-\frac{4n_A}{K}}.$$

---

### Problem 7: donor–acceptor pairing in the doped semiconductor

Take assumed rate constants for the model, the same at every doping level:

- $k_1$ = 2 × 10⁻¹⁶ cm³/s and $k_{-1}$ = 2 s⁻¹
- $k_2$ = 0.08 s⁻¹ and $k_{-2}$ = 0.02 s⁻¹

The total donor concentration is 5 × 10¹⁴ cm⁻³ in all samples.

(a) Find both relaxation times for acceptor concentrations of 10¹⁵, 10¹⁶ and 10¹⁷ cm⁻³, and compare $\tau_2$ with the pre-equilibrium value.

(b) Where is the plateau, and what does the slow phase of the middle sample look like?

(c) A further sample has an unknown acceptor concentration. Its slow rate is read as 0.075 s⁻¹, a made-up reading. How strongly is it doped?

**Solution (a).** The equilibrium constants are $K_1$ = 1.00 × 10⁻¹⁶ cm³ and $K$ = 5.00 × 10⁻¹⁶ cm³. Problem 6 supplies $s$, Problem 2 the two times, and Problem 4 the value $1/\tilde\lambda$.

| $n_B$ (cm⁻³) | $s$ (cm⁻³) | $K_1s$ | $\tau_1$ (s) | $\tau_2$ (s) | $1/\tilde\lambda$ (s) |
|---|---|---|---|---|---|
| 10¹⁵ | 1.20 × 10¹⁵ | 0.120 | 0.432 | 36.1 | 35.0 |
| 10¹⁶ | 9.67 × 10¹⁵ | 0.967 | 0.252 | 17.0 | 16.9 |
| 10¹⁷ | 9.95 × 10¹⁶ | 9.95 | 0.0456 | 10.8 | 10.8 |

The pre-equilibrium formula overestimates the slow rate by 3.23 %, 1.05 % and 0.0335 %, from top to bottom. The bound $Q/P$ for the first sample is 4.46 %. The error shrinks down the table because $P$ grows with $s$ and $\lambda_2$ approaches $Q$.

**Solution (b).** The plateau of the slow rate is $k_2+k_{-2}$ = 0.100 s⁻¹, which corresponds to a shortest slow time of 10.0 s. The three samples reach 27.7 %, 58.7 % and 92.7 % of that rate.

In the slow phase of the middle sample, Problem 5 gives $c/a$ = 0.938, against $K_1s$ = 0.967 for perfect balance. Free donors and loose pairs therefore rise or fall together, and D takes up the opposite change.

**Solution (c).** The reading lies below $Q$, so it belongs to $\lambda_2$ and not to $\lambda_1$. Set $f(\lambda_2)=0$ and solve for the term that contains $s$:

$$k_1s=\frac{\lambda_2(k_{-1}+k_2+k_{-2}-\lambda_2)-k_{-1}k_{-2}}{k_2+k_{-2}-\lambda_2}.$$

This yields $s$ = 2.24 × 10¹⁶ cm⁻³. The pre-equilibrium formula, solved in the same way, reads

$$K_1s=\frac{\lambda_2-k_{-2}}{k_2+k_{-2}-\lambda_2}$$

and yields 2.20 × 10¹⁶ cm⁻³. It comes out lower, because a formula that overestimates the rate needs fewer free partners to reach the same reading.

The condition $n_A<1/K$ of Problem 6 is met, since $1/K$ = 2.00 × 10¹⁵ cm⁻³. The acceptor concentration follows from the first value of $s$:

$$n_B=n_A-\frac1K+\sqrt{\left(s+\frac1K\right)^2-\frac{4n_A}{K}},$$

which is **2.28 × 10¹⁶ cm⁻³**.

The denominator $k_2+k_{-2}-\lambda_2$ also shows what the plateau does to this method. As the reading approaches $k_2+k_{-2}$, the denominator goes to zero, and a given error in $\lambda_2$ produces an ever larger error in $s$. The slow time then reports on the conversion of the pairs and no longer on the doping.